# The Delta Gauge of a Small Volume Discrepancy in Silicon

## Problem

Two electronic-structure codes compute the energy of crystalline silicon as a function of volume, with the nuclei at rest. Near the minimum each curve is harmonic. The codes agree on the bulk modulus, $B=90$ GPa, but their equilibrium volumes differ by 0.1 percent about a mean of $V=20$ Å$^3$ per atom. These silicon values are rough and serve to set the scale.

The codes are compared by the Delta gauge. Each energy curve $E_i(v)$, per atom, is measured from its own minimum, and the difference is averaged as a root mean square over volumes within 6 percent of $V$:

$$
\Delta=\left[\frac{1}{2wV}\int_{V(1-w)}^{V(1+w)}\bigl(E_1(v)-E_2(v)\bigr)^2\,dv\right]^{1/2},\qquad w=0.06 .
$$

How large is $\Delta$, and does a $\Delta$ of that size show that the volumes differ by 0.1 percent?

## A tempting solution

Write the equilibrium volumes as

$$
V_1=V\left(1-\frac{s}{2}\right),\qquad V_2=V\left(1+\frac{s}{2}\right),\qquad s=0.001 .
$$

The energy is stationary at equilibrium, so a small error in volume costs energy only in second order. For a harmonic curve, a fractional displacement $s$ from the minimum costs

$$
\delta E=\frac12 BVs^2 .
$$

Since 1 GPa Å$^3$ is 0.0062415 eV, the product $BV$ is $90\times20\times0.0062415=11.235$ eV per atom. Then

$$
\delta E=\frac12\times11.235\ \text{eV}\times10^{-6}\approx0.006\ \text{meV per atom},
$$

and the two codes appear to agree to within a few thousandths of a meV per atom.

## Where it fails

The number is correct, but it answers a different question. It is the energy that code 1 assigns to the equilibrium volume of code 2. At that one volume $E_2=0$, so $\delta E$ is also the difference between the curves there.

The gauge asks for the difference over the whole range. Away from the minimum the curves have a slope, and shifting a sloping curve sideways changes its height in first order in the shift. At a fractional distance $x$ from equilibrium the slope with respect to fractional volume is about $BVx$, so a shift $s$ changes the energy by about $BVxs$. The tempting solution has in effect put $x$ of order $s$, whereas most of the range has $x$ of order $w$, which is 60 times larger.

## Solution

**The harmonic curves.** The pressure is $P=-dE/dv$ and the bulk modulus is $-v\,dP/dv$, which equals $v\,d^2E/dv^2$. At the minimum of curve $i$ the second derivative is therefore $B/V_i$. With the energy zero at the minimum,

$$
E_i(v)=\frac{B}{2V_i}(v-V_i)^2=\frac B2\left(\frac{v^2}{V_i}-2v+V_i\right).
$$

**Their difference.** The terms $-2v$ cancel on subtraction:

$$
E_1-E_2=\frac B2\left[v^2\left(\frac1{V_1}-\frac1{V_2}\right)+V_1-V_2\right].
$$

From the definitions, $V_2-V_1=sV$ and $V_1V_2=V^2(1-s^2/4)$, so

$$
\frac1{V_1}-\frac1{V_2}=\frac{V_2-V_1}{V_1V_2}=\frac{s}{V(1-s^2/4)} .
$$

Now put $v=V(1+x)$, where $x$ runs from $-w$ to $w$:

$$
E_1-E_2=\frac{BVs}{2}\left[\frac{(1+x)^2}{1-s^2/4}-1\right].
$$

No approximation has been made so far within the harmonic model. Here $s^2/4=2.5\times10^{-7}$, which can be dropped beside 1. Since $(1+x)^2-1=2x+x^2$,

$$
E_1-E_2\simeq BVs\left(x+\frac{x^2}{2}\right).
$$

The difference is nearly a straight line through zero at the mean volume. Its sign is as expected: code 1 has the smaller equilibrium volume, so it assigns the higher energy to an expanded crystal and the lower energy to a compressed one. At the ends of the range,

$$
\begin{aligned}
x=+0.06:&\quad 11.235\ \text{meV}\times(0.06+0.0018)=0.694\ \text{meV per atom},\\
x=-0.06:&\quad 11.235\ \text{meV}\times(-0.06+0.0018)=-0.654\ \text{meV per atom},
\end{aligned}
$$

where 11.235 meV is $BVs$.

The formula also contains the tempting answer. At $v=V_2$ we have $x=s/2$, and the leading term gives $BVs\cdot s/2=\tfrac12BVs^2$.

**The average.** Because $dv=V\,dx$, the gauge is the root mean square over $x$ with uniform weight. The averages needed are

$$
\langle x^2\rangle=\frac1{2w}\int_{-w}^{w}x^2dx=\frac{w^2}{3},\qquad
\langle x^3\rangle=0,\qquad
\langle x^4\rangle=\frac{w^4}{5}.
$$

Squaring the bracket gives $x^2+x^3+x^4/4$, and hence

$$
\Delta=BVs\sqrt{\frac{w^2}{3}+\frac{w^4}{20}}
=\frac{BVsw}{\sqrt3}\sqrt{1+\frac{3w^2}{20}} .
$$

The last root is about $1+3w^2/40$, which exceeds 1 by 0.027 percent. To leading order,

$$
\boxed{\Delta=\frac{BVsw}{\sqrt3}}
$$

and with the numbers inserted,

$$
\Delta=\frac{11.235\ \text{eV}\times0.001\times0.06}{1.732}=0.39\ \text{meV per atom}.
$$

Direct quadrature of the definition gives 0.3893 meV per atom, against 0.3892 from the leading formula; the numerical output lists both. The first question is answered: $\Delta$ is near 0.4 meV per atom.

**How far off was the first attempt?** The ratio of the two results is

$$
\frac{BVsw/\sqrt3}{BVs^2/2}=\frac{2w}{\sqrt3\,s}\approx69 .
$$

The two would agree for $w=\sqrt3\,s/2$, a range of less than 0.1 percent on either side. The gauge is thus proportional to the width of the range as well as to the discrepancy, and a value of $\Delta$ has a meaning only when the range is stated.

## Does this value identify a volume discrepancy?

Suppose that the bulk moduli differ too:

$$
B_1=B\left(1-\frac b2\right),\qquad B_2=B\left(1+\frac b2\right).
$$

If the volumes were equal, the difference would be $-bBVx^2/2$, because the stiffer curve 2 lies higher on both sides. For small $s$ and $b$ the first-order effects add:

$$
E_1-E_2\simeq BV\left[sx+\frac{(s-b)x^2}{2}\right].
$$

There are no second-order terms in $s$ and $b$. Reversing both signs exchanges the two codes and so reverses the difference, which a term such as $sb$ would not do.

On squaring, the cross term is proportional to $x^3$ and averages to zero. What remains is

$$
\Delta\simeq BV\sqrt{\frac{s^2w^2}{3}+\frac{(s-b)^2w^4}{20}} .
$$

Two special cases help in reading this formula. If $b=s$, the ratios $B_i/V_i$ are exactly equal. The parabolas then have the same curvature, and their difference is a straight line. This shows where the small $x^2/2$ in the main solution came from: equal bulk moduli at unequal volumes imply slightly unequal curvatures.

If $s=0$, the gauge is $\Delta=BVbw^2/\sqrt{20}$. A 1 percent discrepancy in $B$ alone gives

$$
11.235\ \text{eV}\times\frac{0.01\times0.0036}{4.472}=0.09\ \text{meV per atom}.
$$

To match the $\Delta$ of the volume discrepancy, $b$ must satisfy $bw^2/\sqrt{20}=sw/\sqrt3$, so

$$
b=\frac{s}{w}\sqrt{\frac{20}{3}}=\frac{0.001\times2.582}{0.06}=4.3\ \text{percent}.
$$

The answer to the second question is therefore no. A gauge of 0.39 meV per atom can come from volumes that differ by 0.1 percent, or from equal volumes and bulk moduli that differ by 4.3 percent. The fitted $V_i$ and $B_i$ have to be compared as well.

The gauge does set a limit. The second term under the root cannot be negative, so in this harmonic model, to leading order,

$$
|s|\le\frac{\sqrt3\,\Delta}{BVw} .
$$

For $\Delta=1$ meV per atom the right-hand side is 0.26 percent. This is the volume discrepancy if nearly all of $\Delta$ comes from the volumes, and for parabolas an upper limit otherwise. On realistic curves the limit is only approximate, as the next section shows.

The gauge is much more sensitive to volume than to bulk modulus. With $s=0.1$ percent and $b=1$ percent together, $\Delta$ is 0.398 meV per atom, hardly more than the 0.389 from the volumes alone. For parabolas the linear and quadratic terms of the energy difference combine as squares, so the smaller one is nearly hidden. On asymmetric curves a larger cross term between $s$ and $b$ appears, which is worked out below.

## Is the harmonic curve good enough?

A harmonic curve has a local bulk modulus $v\,d^2E/dv^2=Bv/V$, which rises on expansion. Silicon does the opposite: it stiffens when compressed. The effect on $\Delta$ can be found for any pair of curves with the same shape,

$$
E(v)=BV_0f(u),\qquad u=\frac{v}{V_0},
$$

where $f(1)=f'(1)=0$ and $f''(1)=1$. Change $V_0$ at fixed $v$ and $B$. Since $du/d\ln V_0=-u$,

$$
\frac{\partial E}{\partial\ln V_0}=BV_0\,(f-uf') .
$$

The derivative of $f-uf'$ with respect to $u$ is $f'-f'-uf''=-uf''$, and $f-uf'$ vanishes at $u=1$. The local bulk modulus is

$$
B(v)=v\frac{d^2E}{dv^2}=uV_0\,\frac{BV_0f''}{V_0^2}=Buf'' .
$$

Therefore

$$
\frac{\partial E}{\partial\ln V_0}=-V_0\int_1^uBu'f''(u')\,du'=-\int_{V_0}^{v}B(v')\,dv' .
$$

Going from curve 2 to curve 1 lowers $\ln V_0$ by $s$, to leading order, so

$$
E_1-E_2\simeq s\int_V^vB(v')\,dv' .
$$

The local stiffness, summed from the minimum outwards, sets the difference. Inserting $B(v')=Bv'/V$ gives back the harmonic result $BVs(x+x^2/2)$.

For a realistic curve, let $B'=dB/dP$ at the minimum. There $dP/dx=-B$, so $B(v)\simeq B(1-B'x)$ and

$$
E_1-E_2\simeq BVs\left(x-\frac{B'x^2}{2}+\dots\right).
$$

The third-order Birch–Murnaghan curve has the required form. With $\eta=(V_0/v)^{2/3}$ it reads

$$
E=\frac{9BV_0}{16}\left[B'(\eta-1)^3+(\eta-1)^2(6-4\eta)\right].
$$

For $B'=4$, a rough value for silicon, its local bulk modulus is 114.5 GPa at 6 percent compression and 70.8 GPa at 6 percent expansion. The energy difference becomes lopsided: $-0.762$ meV per atom at the compressed end and $+0.599$ at the expanded end. Yet the gauge is 0.393 meV per atom, 1.0 percent above the harmonic value.

The small change has a simple origin. The quadratic term has no cross term with $x$ in the average and enters only through its square. It multiplies $\Delta^2$ by $1+3B'^2w^2/20=1.0086$, which raises $\Delta$ by about 0.4 percent. The cubic term in the series does have a cross term with $x$, of the same order in $w$. The quadrature includes both.

A discrepancy in $B'$ itself is a separate matter. Differentiating $B(v)=vE''$ at the minimum gives $E''+VE'''=-B'B/V$. With $E''=B/V$ this means $E'''=-(B'+1)B/V^2$, so the cubic term of the energy is $-BV(B'+1)x^3/6$. If $B'$ is larger by $d$ in code 2, and all else is equal, then $E_1-E_2\simeq BVd\,x^3/6$. Because $\langle x^6\rangle=w^6/7$,

$$
\Delta\simeq\frac{BVd\,w^3}{6\sqrt7} .
$$

For $d=0.1$ this is 0.015 meV per atom, and quadrature with the Birch–Murnaghan curves gives 0.016.

This term is odd in $x$, like the volume term, so the two do not simply combine as squares. The cross term in $\Delta^2$ is $2B^2V^2(sd/6)\langle x^4\rangle=B^2V^2sdw^4/15$. Relative to $B^2V^2s^2w^2/3$ it is $dw^2/(5s)=0.07$. The gauge then rises by about 4 percent when the code with the larger volume also has the larger $B'$, and falls by about as much in the opposite case.

The discrepancies $s$ and $b$ also mix on a realistic curve. The volume term is $BVs(x-B'x^2/2)$, and the modulus term is $-b$ times the energy, $-bBV[x^2/2-(B'+1)x^3/6]$. Their cross term in $\Delta^2$ is $2B^2V^2sb\,[(B'+1)/6+B'/4]\langle x^4\rangle=B^2V^2sb(5B'+2)w^4/30$. Relative to $B^2V^2s^2w^2/3$ it is $(5B'+2)bw^2/(10s)=0.08$ for $b=1$ percent. Birch–Murnaghan curves with $s=0.1$ percent give 0.418 meV per atom for $b=+1$ percent and 0.388 for $b=-1$ percent, against 0.393 for the volumes alone.

Because these cross terms can be negative, the harmonic limit on $|s|$ is not strict for realistic curves. With Birch–Murnaghan curves and $s=0.1$ percent, the true $s$ exceeds $\sqrt3\,\Delta/(BVw)$ by 0.4 percent at $b=-0.7$ percent, by 3 percent at $d=-0.1$ and by 11 percent at $d=-0.3$.

## What this asks of a calculation

A numerical error that is the same at every volume drops out of $\Delta$, because each curve is measured from its own minimum. An error that varies with volume does not. Suppose that an unconverged basis or sampling grid adds $\kappa x$ to a parabola of fixed curvature. Completing the square,

$$
\frac{BVx^2}{2}+\kappa x=\frac{BV}{2}\left(x+\frac{\kappa}{BV}\right)^2-\frac{\kappa^2}{2BV} .
$$

The last term is a constant and is removed by the alignment. What is left is the same parabola with its minimum displaced by $-\kappa/BV$. A displacement of 0.1 percent requires $|\kappa|=11.2$ meV per atom, so that the error changes by $2w|\kappa|=1.3$ meV per atom between the two ends of the range.

This is the quantity to watch when computing time is to be saved. In this linear model, a total energy may be unconverged by far more than 1 meV per atom without harm to the volume, provided that the error stays the same across the range to well within 1.3 meV per atom. An error that scatters from one volume to the next can do more harm than a linear one of the same spread. For seven equally spaced volumes fitted with the Birch–Murnaghan form, the worst pattern of errors with a spread of 0.5 meV per atom moves the fitted volume by 0.13 percent.

## Setting beside real silicon

The inputs are typical of silicon. The volume corresponds to a cubic lattice parameter $(8V)^{1/3}=5.43$ Å, and a volume discrepancy of 0.1 percent is a third as large in relative length, 0.0018 Å. Since $\Delta$ is proportional to $B$, it would be 0.35 meV per atom for 80 GPa and 0.43 for 100 GPa, with the volume, the discrepancy $s$ and the range held fixed. The value is thus 0.39 to within about 0.04, and a second significant figure does not survive this uncertainty.

The assumption that a real crystal breaks is that of nuclei at rest. Let the zero-point energy be $Z(v/V)^{-g}$, where $g$ is an average Grüneisen number. Minimizing the sum of this and $BVx^2/2$ gives $BVx=gZ(1+x)^{-g-1}\simeq gZ$, and so

$$
x\simeq\frac{gZ}{BV}=\frac{1\times0.06\ \text{eV}}{11.235\ \text{eV}}=0.5\ \text{percent}
$$

for the rough values $Z=60$ meV per atom and $g=1$. This expansion is five times the discrepancy between the codes. Warming a chip by 100 K, with a rough linear expansion coefficient of $3\times10^{-6}$ K$^{-1}$, adds $3\times3\times10^{-6}\times100=0.09$ percent, about as much as the discrepancy itself.

Neither effect enters $\Delta$, because both codes describe the same static lattice. They do enter any comparison with a measured volume. The gauge measures how closely two codes reproduce each other's static curve. Two codes that use the same approximate exchange-correlation functional share its error, and a small $\Delta$ between them does not reveal it.

## Calculated quantities

```
INPUTS (silicon values are rough)
bulk modulus B: 90 GPa
volume V: 20 A^3/atom
B': 4 (no unit)
volume discrepancy s: 0.1 percent
half-width of range w: 6 percent
HARMONIC CURVES, EQUAL B
conversion, 1 GPa A^3: 0.0062415 eV
product B V: 11.235 eV/atom
cubic lattice parameter: 5.429 A
lattice-parameter discrepancy: 0.00181 A
E1-E2 at -6 percent: -0.6539 meV/atom
E1-E2 at +0 percent: 0.0000 meV/atom
E1-E2 at +6 percent: 0.6943 meV/atom
Delta by quadrature: 0.3893 meV/atom
Delta, leading formula: 0.3892 meV/atom
quadrature over formula minus 1: 0.027 percent
Delta if B = 80 GPa: 0.346 meV/atom
Delta if B = 100 GPa: 0.433 meV/atom
s that gives Delta = 1 meV/atom: 0.257 percent
DISCREPANCY IN B
b that alone gives the same Delta: 4.30 percent
Delta from b = 1 percent alone: 0.0904 meV/atom
Delta from s and b together: 0.3976 meV/atom
ANHARMONIC CURVES (BIRCH-MURNAGHAN)
local bulk modulus at -6 percent: 114.5 GPa
E1-E2 at -6 percent: -0.7620 meV/atom
local bulk modulus at +6 percent: 70.8 GPa
E1-E2 at +6 percent: 0.5993 meV/atom
Delta by quadrature: 0.3931 meV/atom
change from harmonic Delta: 0.99 percent
Delta from B' discrepancy 0.1 alone: 0.0156 meV/atom
same, leading formula: 0.0153 meV/atom
EFFECTS ABSENT FROM STATIC CURVES (rough inputs)
zero-point energy: 60 meV/atom
Grueneisen number: 1 (no unit)
zero-point volume expansion: 0.53 percent
same, leading formula: 0.53 percent
linear expansion coefficient: 3e-06 1/K
volume expansion for 100 K warming: 0.09 percent
```
